# Does average density fix the permittivity of a solid-and-air stack?: a numerical check

```python
# Result under test: average density alone does not fix permittivity k.
# Equal volumes of solid (k = 4) and air (k = 1) in flat layers give
#   k_across = 1 / (f/k_solid + (1-f)/k_air)   field normal to the layers,
#   k_along  = f*k_solid + (1-f)*k_air         field in the layer plane,
# while the same atoms spread evenly on a cubic lattice give a third value.
# f: solid volume fraction; alpha: polarizability of one atom (a volume).
# Dipole algebra uses atomic units, D = E + 4 pi P; lattice spacing is 1.
# Independent roads: direct sums over point dipoles, and a 2D field solver.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.sparse import csr_matrix, diags
from scipy.sparse.linalg import spsolve

PI = np.pi
k_solid, k_air, f = 4.0, 1.0, 0.5


def series(fractions, ks):
    return 1 / sum(w / k for w, k in zip(fractions, ks))


def parallel(fractions, ks):
    return sum(w * k for w, k in zip(fractions, ks))


k_across = series([f, 1 - f], [k_solid, k_air])
k_along = parallel([f, 1 - f], [k_solid, k_air])


# ---- Atomic road: square-lattice planes of point dipoles ----
def plane_sum(height, radius=400):
    """Normal field at a site from a plane of unit normal dipoles."""
    x = np.arange(-radius, radius + 1)
    rho2 = (x[:, None]**2 + x[None, :]**2).astype(float)
    keep = rho2 <= radius**2
    if height == 0:
        keep &= rho2 > 0
    r2 = rho2[keep] + height**2
    inside = np.sum(3 * height**2 / r2**2.5 - 1 / r2**1.5)
    # The lattice beyond the disk is replaced by a continuous sheet.
    return inside - 2 * PI * radius**2 / (radius**2 + height**2)**1.5


plane_coupling = [plane_sum(m) for m in range(3)]


def dipole_stack(filled, total, polarizability, across):
    """Return k, mean local field / mean field, and middle-plane
    macroscopic field / mean field, for a periodic stack of planes."""
    coupling = np.zeros((filled, filled))
    for i in range(filled):
        for shift in range(-2, 3):
            j = (i + shift) % total
            if j < filled:
                coupling[i, j] += plane_coupling[abs(shift)]
    if not across:
        coupling *= -0.5  # zero trace and square symmetry in each plane
    matrix = np.eye(filled) / polarizability - coupling
    dipoles = np.linalg.solve(matrix, np.ones(filled))
    mean_p = dipoles.sum() / total
    if across:  # the unit drive is D
        mean_e = 1 - 4 * PI * mean_p
        k = 1 / mean_e
        middle_e = 1 - 4 * PI * dipoles[filled // 2]
    else:       # the unit drive is the mean field E
        mean_e, middle_e = 1.0, 1.0
        k = 1 + 4 * PI * mean_p
    local = dipoles.mean() / polarizability
    return k, local / mean_e, middle_e / mean_e


alpha = 3 / (4 * PI) * (k_solid - 1) / (k_solid + 2)
density_factor = 4 * PI * f * alpha
for direction in (True, False):
    assert abs(dipole_stack(1, 1, alpha, direction)[0] - k_solid) < 1e-3
cm = f * (k_solid - 1) / (k_solid + 2)
k_diluted = (1 + 2 * cm) / (1 - cm)
# Scaling a cubic lattice to half density halves alpha per cell volume.
diluted = dipole_stack(1, 1, alpha * f, True)
diluted_along = dipole_stack(1, 1, alpha * f, False)
assert abs(diluted[0] - k_diluted) < 1e-3
assert abs(diluted_along[0] - k_diluted) < 1e-3

thick_across = dipole_stack(200, 400, alpha, True)
thick_along = dipole_stack(200, 400, alpha, False)
# Surface planes leave an error of order one over the plane count.
assert abs(thick_across[0] - k_across) < 0.005
assert abs(thick_along[0] - k_along) < 0.005
solid_ratio = k_across / k_solid
air_ratio = k_across / k_air
assert abs(thick_across[2] - solid_ratio) < 0.005
local_across = (k_solid + 2) / 3 * solid_ratio
local_along = (k_solid + 2) / 3
local_diluted = (k_diluted + 2) / 3
for found, formula in ((thick_across[1], local_across),
                       (thick_along[1], local_along),
                       (diluted[1], local_diluted)):
    assert abs(found - formula) < 0.01
for k, local in ((k_across, thick_across[1]), (k_along, thick_along[1]),
                 (k_diluted, diluted[1])):
    assert abs(k - 1 - density_factor * local) < 0.01


# ---- Continuum road: periodic 2D finite-volume field solver ----
def permittivity_tensor(k_map):
    n = k_map.shape[0]
    index = np.arange(n * n).reshape(n, n)
    gradients, links = [], []
    for axis in (0, 1):
        neighbour = np.roll(index, -1, axis=axis).ravel()
        rows = np.tile(index.ravel(), 2)
        cols = np.concatenate([neighbour, index.ravel()])
        vals = np.concatenate([np.ones(n * n), -np.ones(n * n)])
        gradients.append(csr_matrix((vals, (rows, cols)),
                                    shape=(n * n, n * n)))
        other = np.roll(k_map, -1, axis=axis)
        links.append((2 * k_map * other / (k_map + other)).ravel())
    operator = sum(g.T @ diags(c) @ g for g, c in zip(gradients, links))
    reduced = operator.tocsc()[1:, 1:]
    tensor = np.zeros((2, 2))
    for drive in (0, 1):
        source = gradients[drive].T @ links[drive]
        potential = np.zeros(n * n)
        potential[1:] = spsolve(reduced, source[1:])
        for axis in (0, 1):
            field = float(axis == drive) - gradients[axis] @ potential
            tensor[axis, drive] = np.mean(links[axis] * field)
    return tensor


layers = np.full((32, 32), k_air)
layers[:16] = k_solid
layer_tensor = permittivity_tensor(layers)
assert np.allclose(layer_tensor, np.diag([k_across, k_along]), atol=1e-8)


def diagonal_stripes(n):
    i, j = np.indices((n, n))
    return permittivity_tensor(np.where((i + j) % n < n // 2,
                                        k_solid, k_air))


# Staircase interfaces give an error in 1/n, removed by extrapolation.
tilted = 2 * diagonal_stripes(64) - diagonal_stripes(32)
angle = PI / 4
k_tilted = k_across * np.cos(angle)**2 + k_along * np.sin(angle)**2
assert abs(tilted[0, 0] - k_tilted) < 1e-3
assert abs(tilted[1, 0] - (k_across - k_along) / 2) < 1e-3

rng = np.random.default_rng(7)
random_values = []
for _ in range(8):
    blocks = np.repeat([k_solid, k_air], 32)
    rng.shuffle(blocks)
    mixture = np.kron(blocks.reshape(8, 8), np.ones((4, 4)))
    tensor = permittivity_tensor(mixture)
    assert np.allclose(tensor, tensor.T, atol=1e-8)
    random_values.extend(np.linalg.eigvalsh(tensor))
assert k_across < min(random_values)
assert max(random_values) < k_along

# ---- Worked example: rough values for air-gap insulation ----
gap_nm, layer_nm, voltage = 20.0, 5.0, 0.7
plane_nm = 0.25
pairs = round(gap_nm / (2 * layer_nm))
mean_field = voltage / (gap_nm * 1e-9)       # V/m
field_solid = solid_ratio * mean_field
field_air = air_ratio * mean_field
drop_solid = field_solid * layer_nm * 1e-9
drop_air = field_air * layer_nm * 1e-9
assert abs(pairs * (drop_solid + drop_air) - voltage) < 1e-12
eps0 = const.epsilon_0
bound_charge = eps0 * (k_solid - 1) * field_solid
assert np.isclose(bound_charge / eps0, field_air - field_solid)
cap_across = eps0 * k_across / (gap_nm * 1e-9)
cap_along = eps0 * k_along / (gap_nm * 1e-9)
energy_across = pairs * layer_nm * 1e-9 * eps0 / 2 * (
    k_solid * field_solid**2 + k_air * field_air**2)
assert np.isclose(energy_across, cap_across * voltage**2 / 2)

# ---- Sizes of neglected effects ----
planes = round(layer_nm / plane_nm)
atomic_across = dipole_stack(planes, 2 * planes, alpha, True)[0]
atomic_along = dipole_stack(planes, 2 * planes, alpha, False)[0]

walled = np.full((40, 40), k_air)
walled[:20] = k_solid
walled[20:, :4] = k_solid
wall_fraction = np.mean(walled == k_solid)
wall_across = permittivity_tensor(walled)[0, 0]
same_density_layers = series([wall_fraction, 1 - wall_fraction],
                             [k_solid, k_air])
assert wall_across > same_density_layers

film_nm, k_water = 0.3, 80.0
film_fraction = 2 * film_nm / (2 * layer_nm)
wet_parts = [f, 1 - f - film_fraction, film_fraction]
wet_ks = [k_solid, k_air, k_water]
wet_across = series(wet_parts, wet_ks)
wet_along = parallel(wet_parts, wet_ks)

resistivity_ohm_cm = 1e14


def leaky_across(frequency):
    loss = 1 / (2 * PI * frequency * eps0 * resistivity_ohm_cm * 1e-2)
    return series([f, 1 - f], [k_solid + 1j * loss, k_air]).real


fast_hz, slow_hz = 1e9, 1e-6
assert abs(leaky_across(fast_hz) - k_across) < 1e-6
assert abs(leaky_across(slow_hz) - k_air / (1 - f)) < 1e-3

barrier_ev = 4.5


def decay_rate(x):
    height = (barrier_ev - drop_air * x / (layer_nm * 1e-9)) * const.e
    return np.sqrt(2 * const.m_e * height) / const.hbar


action = quad(decay_rate, 0, layer_nm * 1e-9)[0]
log_tunnel = -2 * action / np.log(10)
breakdown_mv_cm, ionization_ev, pad_um = 10.0, 12.0, 10.0
to_mv_cm = 1e-8

print(f"k of solid, k of air: {k_solid:.1f}, {k_air:.1f}")
print(f"solid volume fraction: {f:.2f}")
print(f"k across layers: {k_across:.3f}")
print(f"k along layers: {k_along:.3f}")
print(f"k of evenly diluted cubic lattice: {k_diluted:.3f}")
print(f"k at 45 degrees, formula: {k_tilted:.3f}")
print(f"k at 45 degrees, solver: {tilted[0, 0]:.3f}")
print(f"sideways D / E0 at 45 degrees, solver: {tilted[1, 0]:.3f}")
print(f"density factor 4 pi n alpha: {density_factor:.3f}")
print(f"local field / E0, across: {local_across:.3f}")
print(f"local field / E0, diluted: {local_diluted:.3f}")
print(f"local field / E0, along: {local_along:.3f}")
print(f"dipole sum k, 200 planes, across: {thick_across[0]:.4f}")
print(f"dipole sum k, 200 planes, along: {thick_along[0]:.4f}")
print(f"dipole sum k, diluted: {diluted[0]:.4f}")
print(f"random mixtures, coarse grid, lowest k: {min(random_values):.3f}")
print(f"random mixtures, coarse grid, highest k: {max(random_values):.3f}")
print(f"gap, layer thickness: {gap_nm:.1f}, {layer_nm:.1f} nm")
print(f"voltage: {voltage:.2f} V")
print(f"mean field: {mean_field * to_mv_cm:.3f} MV/cm")
print(f"flat layers, field in solid: {field_solid * to_mv_cm:.3f} MV/cm")
print(f"flat layers, field in air: {field_air * to_mv_cm:.3f} MV/cm")
print(f"electron energy drop per solid layer: {drop_solid:.3f} eV")
print(f"electron energy drop per air layer: {drop_air:.3f} eV")
print(f"bound charge on solid face: {bound_charge * 100:.4f} uC/cm2")
print(f"capacitance, flat layers: {cap_across * 1e3:.3f} fF/um2")
print(f"capacitance, upright layers: {cap_along * 1e3:.3f} fF/um2")
print(f"model atomic plane spacing: {plane_nm:.2f} nm")
print(f"atomic planes per solid layer: {planes}")
print(f"dipole sum k at this thickness, across: {atomic_across:.4f}")
print(f"dipole sum k at this thickness, along: {atomic_along:.4f}")
print(f"solid fraction with support walls: {wall_fraction:.3f}")
print(f"k across with support walls: {wall_across:.3f}")
print(f"k across, same solid all in layers: {same_density_layers:.3f}")
print(f"water film on each face (rough): {film_nm:.1f} nm")
print(f"water k (rough bulk value): {k_water:.0f}")
print(f"k across with water: {wet_across:.3f}")
print(f"k along with water: {wet_along:.3f}")
print(f"solid resistivity (rough): {resistivity_ohm_cm:.0e} ohm cm")
print(f"k across at {fast_hz:.0e} Hz: {leaky_across(fast_hz):.3f}")
print(f"k across at {slow_hz:.0e} Hz: {leaky_across(slow_hz):.3f}")
print(f"metal-to-air barrier (rough): {barrier_ev:.1f} eV")
print(f"log10 WKB factor, one air layer, no image force: {log_tunnel:.1f}")
print(f"solid breakdown field (rough): {breakdown_mv_cm:.0f} MV/cm")
print("breakdown field / field in upright solid: "
      f"{breakdown_mv_cm / (mean_field * to_mv_cm):.1f}")
print(f"gas ionization energy (rough): {ionization_ev:.0f} eV")
print("largest electron energy gain / ionization energy: "
      f"{voltage / ionization_ev:.3f}")
print(f"electrode width: {pad_um:.0f} um")
print(f"gap / electrode width: {gap_nm / (pad_um * 1e3):.4f}")
print("done: every assertion held")
```

Printed output:

```
k of solid, k of air: 4.0, 1.0
solid volume fraction: 0.50
k across layers: 1.600
k along layers: 2.500
k of evenly diluted cubic lattice: 2.000
k at 45 degrees, formula: 2.050
k at 45 degrees, solver: 2.050
sideways D / E0 at 45 degrees, solver: -0.450
density factor 4 pi n alpha: 0.750
local field / E0, across: 0.800
local field / E0, diluted: 1.333
local field / E0, along: 2.000
dipole sum k, 200 planes, across: 1.5998
dipole sum k, 200 planes, along: 2.5006
dipole sum k, diluted: 2.0000
random mixtures, coarse grid, lowest k: 1.840
random mixtures, coarse grid, highest k: 2.159
gap, layer thickness: 20.0, 5.0 nm
voltage: 0.70 V
mean field: 0.350 MV/cm
flat layers, field in solid: 0.140 MV/cm
flat layers, field in air: 0.560 MV/cm
electron energy drop per solid layer: 0.070 eV
electron energy drop per air layer: 0.280 eV
bound charge on solid face: 0.0372 uC/cm2
capacitance, flat layers: 0.708 fF/um2
capacitance, upright layers: 1.107 fF/um2
model atomic plane spacing: 0.25 nm
atomic planes per solid layer: 20
dipole sum k at this thickness, across: 1.5982
dipole sum k at this thickness, along: 2.5061
solid fraction with support walls: 0.550
k across with support walls: 1.920
k across, same solid all in layers: 1.702
water film on each face (rough): 0.3 nm
water k (rough bulk value): 80
k across with water: 1.768
k along with water: 7.240
solid resistivity (rough): 1e+14 ohm cm
k across at 1e+09 Hz: 1.600
k across at 1e-06 Hz: 2.000
metal-to-air barrier (rough): 4.5 eV
log10 WKB factor, one air layer, no image force: -46.5
solid breakdown field (rough): 10 MV/cm
breakdown field / field in upright solid: 28.6
gas ionization energy (rough): 12 eV
largest electron energy gain / ionization energy: 0.058
electrode width: 10 um
gap / electrode width: 0.0020
done: every assertion held
```
